**Boltzmann transport on total-energy shells: conservation and tail convergence**

The program solves the steady Boltzmann equation for Legendre orders f_l(x,H), where H is kinetic plus potential energy, p is momentum, v is speed and L is the highest order kept. It asserts that the shell form of the streaming term agrees with finite differences in the original phase space, that the polar-scattering moments agree with quadrature, and that the thermal distribution is stationary. In a uniform field of 0.3 MV/cm it asserts agreement with an independent Monte Carlo solution; the L = 7 velocity, mean energy and fraction above 0.99 eV differ from it by 1.1%, 0.3% and 1.5%. The output shows that L = 1 finds less than half of that tail, and that the fraction above 1.98 eV still depends on the energy cutoff. For a 60 nm structure with a field spike, the program asserts a constant current and a mean-energy profile close to Monte Carlo. It also asserts that a cutoff set too low conserves current while changing the energy, and that unpaired loss across the cutoff breaks continuity. The parameters are rough values for β-Ga₂O₃, and the bulk tail is very sensitive to the band shape: a rough two-band nonparabolicity of 0.108 eV⁻¹, with the nonpolar rate following the changed density of states, reduces the fraction above 0.99 eV by 86%.

## Program and output

```python
"""Steady Boltzmann equation in Legendre orders on total-energy shells.

Result under test: with H = kinetic energy + U(x), force G = -dU/dx and
f = sum_l f_l(x,H) P_l(mu), streaming at fixed H gives
v*{l/(2l-1) p^(l-1) d_x[p^(1-l) f_(l-1)]
   + (l+1)/(2l+3) p^(-l-2) d_x[p^(l+2) f_(l+1)]} = collision_l.
Here p is momentum, v speed, mu = p_x/p, and L the largest (odd) order.
The l=0 equation conserves current; tails need convergence in L, energy
step and cutoff. Monte Carlo flights provide an independent solution.
Internal units are atomic units; printed units are stated.
"""
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.integrate import quad
from scipy.special import erf, eval_legendre

EV = 1 / pc["Hartree energy in eV"][0]
NM = 1e-9 / pc["Bohr radius"][0]
MVCM = 0.1 * EV / NM
CMS = pc["atomic unit of velocity"][0] * 100
SECOND = 1 / pc["atomic unit of time"][0]
KB = pc["Boltzmann constant in eV/K"][0] * EV
MASS, EPS_INF, EPS_STATIC, GAP = 0.28, 3.6, 10.2, 4.8 * EV
KT = 300 * KB
POLAR, NONPOLAR = 0.044 * EV, 0.066 * EV
KAPPA = 1 / EPS_INF - 1 / EPS_STATIC
DOS_1EV = MASS * np.sqrt(2 * MASS * EV) / (2 * np.pi**2)
NONPOLAR_RATE = 1e14 / SECOND
NONPOLAR_STRENGTH = NONPOLAR_RATE / DOS_1EV
rng = np.random.default_rng(12345)


def band(energy, alpha=0.0):
    p = np.sqrt(2 * MASS * energy * (1 + alpha * energy))
    return p, p / (MASS * (1 + 2 * alpha * energy))


def legendre_q(order, z):
    q = [0.5 * np.log((z + 1) / (z - 1))]
    q.append(z * q[0] - 1)
    for l in range(1, order):
        q.append(((2*l + 1) * z * q[l] - l * q[l-1]) / (l + 1))
    return q[order]


def collision_matrix(energy, step, orders, alpha, kt, leak):
    """Matrix for weighted loss minus gain, with loss counted positive."""
    n = len(energy)
    p, v = band(energy, alpha)
    weight = p**2 / v
    matrix = np.zeros((n * len(orders), n * len(orders)))
    for quantum, polar in ((POLAR, True), (NONPOLAR, False)):
        shift = int(round(quantum / step))
        occupation = 1 / np.expm1(quantum / kt)
        for sign, factor in ((-1, occupation + 1), (1, occupation)):
            source = np.flatnonzero(energy + sign*quantum > 0.25*step)
            p2, v2 = band(energy[source] + sign*quantum, alpha)
            dos = p2**2 / (2 * np.pi**2 * v2)
            p1 = p[source]
            z = 1 + (p1 - p2)**2 / (2 * p1 * p2)
            target = source + sign*shift
            inside = target < n

            def rate(l):
                if polar:
                    strength = (4*np.pi**2 * POLAR * KAPPA
                                * legendre_q(l, z) / (2*p1*p2))
                else:
                    strength = NONPOLAR_STRENGTH * (l == 0)
                return factor * strength * dos

            loss = rate(0)
            kept = np.ones(len(source), bool) if leak else inside
            for block, l in enumerate(orders):
                start = block*n
                rows = start + source
                w = weight[source] / (2*l + 1)
                matrix[rows[kept], rows[kept]] += (w*loss)[kept]
                matrix[start + target[inside], rows[inside]] -= (
                    w * rate(l))[inside]
    return matrix


def shell_model(step, cutoff, order, alpha=0.0, kt=KT, leak=False):
    n = int(round(cutoff / step))
    energy = (np.arange(n) + 0.5)*step
    odd_energy = np.arange(1, n)*step
    even, odd = list(range(0, order, 2)), list(range(1, order+1, 2))
    pe, ve = band(energy, alpha)
    po, _ = band(odd_energy, alpha)
    right = np.zeros((n*len(even), (n-1)*len(odd)))
    left = np.zeros_like(right)
    j = np.arange(n-1)
    for a, l in enumerate(even):
        for b, m in enumerate(odd):
            if abs(l-m) != 1:
                continue
            high = max(l, m)
            coefficient = high / (4*high**2 - 1)
            for matrix, k in ((right, j), (left, j+1)):
                high_p, low_p = (pe[k], po) if l > m else (po, pe[k])
                value = coefficient * high_p**2 * (high_p/low_p)**(high-1)
                if l > m:
                    # Regular distributions have f_l/p^l finite at p=0.
                    value = np.where(k == 0, 0, value)
                matrix[a*n+k, b*(n-1)+j] = value
    even_collision = collision_matrix(energy, step, even, alpha, kt, leak)
    odd_collision = collision_matrix(odd_energy, step, odd, alpha, kt, leak)
    response = np.linalg.solve(odd_collision, np.hstack((right.T, left.T)))
    size = right.shape[0]
    return dict(n=n, step=step, energy=energy, weight=pe**2/ve, po=po,
                right=right, left=left, collision=even_collision,
                xr=response[:, :size], xl=response[:, size:], kt=kt)


def moments(model, f):
    population = model["weight"] * f[:model["n"]]
    total = population.sum()
    e = model["energy"]
    return (total, population @ e / total,
            population[e > 0.99*EV].sum()/total,
            population[e > 1.98*EV].sum()/total,
            population[e > 2.42*EV].sum()/total)


def bulk(field, step=0.011*EV, cutoff=3.3*EV, order=3, **options):
    model = shell_model(step, cutoff, order, **options)
    dx = step/field
    difference = model["right"] - model["left"]
    response = model["xr"] - model["xl"]
    matrix = difference @ response/dx + dx*model["collision"]
    n = model["n"]
    matrix[0] = 0
    matrix[0, :n] = model["weight"]/model["weight"].sum()
    rhs = np.zeros(len(matrix))
    rhs[0] = 1
    f = np.linalg.solve(matrix, rhs)
    f1 = (response @ f/dx)[:n-1]
    total, mean, tail1, tail2, upper = moments(model, f)
    velocity = np.sum(model["po"]**2*f1)/(3*total)
    return np.array([velocity, mean, tail1, tail2, upper])


def device(x, model, right_scale=1.0):
    dx = np.diff(x)
    n, size = model["n"], model["right"].shape[0]
    rr, rl = model["right"] @ model["xr"], model["right"] @ model["xl"]
    lr, ll = model["left"] @ model["xr"], model["left"] @ model["xl"]
    contact = np.zeros(size)
    contact[:n] = np.exp(-model["energy"]/model["kt"])
    transfer, offset = [np.zeros((size, size))], [contact]
    for i in range(1, len(x)-1):
        width = (dx[i-1]+dx[i])/2
        lower = lr/dx[i-1]
        diagonal = rr/dx[i] + ll/dx[i-1] + width*model["collision"]
        diagonal = diagonal - lower @ transfer[-1]
        rhs = np.column_stack((rl/dx[i], lower @ offset[-1]))
        solution = np.linalg.solve(diagonal, rhs)
        transfer.append(solution[:, :-1])
        offset.append(solution[:, -1])
    f = np.zeros((len(x), size))
    f[0], f[-1] = contact, right_scale*contact
    for i in range(len(x)-2, 0, -1):
        f[i] = transfer[i] @ f[i+1] + offset[i]
    odd = (f[:-1] @ model["xr"].T - f[1:] @ model["xl"].T)/dx[:, None]
    current = odd[:, :n-1] @ model["po"]**2/3
    data = np.array([moments(model, value) for value in f])
    return f, current, data


BASE, SPIKE = 0.1*MVCM, 0.9*MVCM
CENTRE, SIGMA, LENGTH = 25*NM, 4*NM, 60*NM


def device_field(x):
    return BASE + SPIKE*np.exp(-0.5*((x-CENTRE)/SIGMA)**2)


def equipotential_mesh(step):
    x = np.linspace(0, LENGTH, 60001)
    root = np.sqrt(2)*SIGMA
    drop = BASE*x + SPIKE*SIGMA*np.sqrt(np.pi/2)*(
        erf((x-CENTRE)/root) + erf(CENTRE/root))
    levels = np.arange(int(drop[-1]/step)+1)*step
    return np.interp(levels, drop, x), drop[-1]


def scattering_rates(energy):
    """Polar emission/absorption, then nonpolar emission/absorption."""
    rates = []
    p, _ = band(energy)
    for quantum, polar in ((POLAR, True), (NONPOLAR, False)):
        occupation = 1/np.expm1(quantum/KT)
        for sign, factor in ((-1, occupation+1), (1, occupation)):
            final = energy+sign*quantum
            p2, _ = band(np.maximum(final, 1e-12))
            if polar:
                rate = (factor*POLAR*KAPPA*MASS/p
                        * np.log((p+p2)/np.abs(p-p2)))
            else:
                rate = factor*NONPOLAR_RATE*np.sqrt(np.maximum(final, 0)/EV)
            rates.append(np.where(final > 0, rate, 0))
    return np.array(rates)


def monte_carlo(field, count, burn, keep, speedup, contacts):
    table_step = 0.0005*EV
    table = np.cumsum(scattering_rates((np.arange(8000)+0.5)*table_step), axis=0)
    gamma = speedup*table[-1].max()
    shifts = np.array([-POLAR, POLAR, -NONPOLAR, NONPOLAR, 0])
    px = rng.normal(0, np.sqrt(MASS*KT), count)
    pp = np.sqrt(2*MASS*KT*rng.exponential(size=count))
    x = rng.random(count)*LENGTH
    sums = np.zeros(3)
    number, energy_sum = np.zeros(60), np.zeros(60)
    for iteration in range(burn+keep):
        time = rng.exponential(1/gamma, count)
        x += px*time/(2*MASS)
        px += field(x)*time
        x += px*time/(2*MASS)
        if contacts:
            out = np.flatnonzero((x < 0) | (x >= LENGTH))
            x[out] = 0
            px[out] = np.sqrt(2*MASS*KT*rng.exponential(size=len(out)))
            pp[out] = np.sqrt(2*MASS*KT*rng.exponential(size=len(out)))
        energy = (px**2+pp**2)/(2*MASS)
        if iteration >= burn:
            sums += [px.mean()/MASS, energy.mean(), np.mean(energy > 0.99*EV)]
            if contacts:
                bins = np.minimum((x/NM).astype(int), 59)
                number += np.bincount(bins, minlength=60)
                energy_sum += np.bincount(bins, weights=energy, minlength=60)
        index = np.minimum((energy/table_step).astype(int), 7999)
        process = np.sum(rng.random(count)*gamma > table[:, index], axis=0)
        final = np.maximum(energy+shifts[process], 1e-10)
        p, p2 = np.sqrt(2*MASS*energy), np.sqrt(2*MASS*final)
        zm = (p-p2)**2/(2*p*p2)
        turn = 1+zm-(2+zm)*(zm/(2+zm))**rng.random(count)
        isotropic = (process == 2) | (process == 3)
        turn[isotropic] = 2*rng.random(isotropic.sum())-1
        turn = np.clip(turn, -1, 1)
        cosine = np.clip(px/p, -1, 1)
        cosine = cosine*turn + np.sqrt((1-cosine**2)*(1-turn**2))*np.cos(
            2*np.pi*rng.random(count))
        cosine = np.clip(cosine, -1, 1)
        px, pp = p2*cosine, p2*np.sqrt(1-cosine**2)
    return sums/keep, energy_sum/np.maximum(number, 1)


def test_streaming():
    """Compare phase-space derivatives with the projected shell equation."""
    force, x0, h0, delta = 0.5, 0.2, 0.5, 1e-5
    mu, quadrature = np.polynomial.legendre.leggauss(24)
    radial = lambda l, x, h: np.cos(l+x+h)

    def distribution(x, px, pp):
        p = np.sqrt(px**2+pp**2)
        h = p**2/2-force*x
        return sum(radial(l, x, h)*eval_legendre(l, px/p) for l in range(6))

    momentum = lambda x: np.sqrt(2*(h0+force*x))
    p0 = momentum(x0)
    px, pp = p0*mu, p0*np.sqrt(1-mu**2)
    direct = px*(distribution(x0+delta, px, pp)
                 - distribution(x0-delta, px, pp))/(2*delta)
    direct += force*(distribution(x0, px+delta, pp)
                     - distribution(x0, px-delta, pp))/(2*delta)
    error = 0
    for l in range(5):
        projection = (2*l+1)/2*np.sum(quadrature*eval_legendre(l, mu)*direct)
        derivative = lambda power, order: (
            momentum(x0+delta)**power*radial(order, x0+delta, h0)
            - momentum(x0-delta)**power*radial(order, x0-delta, h0))/(2*delta)
        formula = p0*(l+1)/(2*l+3)*p0**(-l-2)*derivative(l+2, l+1)
        if l:
            formula += p0*l/(2*l-1)*p0**(l-1)*derivative(1-l, l-1)
        error = max(error, abs(projection-formula))
    assert error < 2e-7
    return error


stream_error = test_streaming()
q_error = max(abs(legendre_q(l, 1.3) - quad(
    lambda u: eval_legendre(l, u)/(2*(1.3-u)), -1, 1)[0]) for l in range(8))
assert q_error < 1e-8

coarse, fine = 0.022*EV, 0.011*EV
test_model = shell_model(coarse, 1.1*EV, 3)
test_x = np.arange(11)*coarse/BASE
eq_f, _, _ = device(test_x, test_model, np.exp(10*coarse/KT))
expected = np.exp((5*coarse-test_model["energy"])/KT)
eq_error = np.max(np.abs(eq_f[5, :test_model["n"]]-expected))/expected.max()
assert eq_error < 1e-8

bulk_field = 0.3*MVCM
by_order = {l: bulk(bulk_field, order=l) for l in (1, 3, 5, 7)}
by_step = {s: bulk(bulk_field, step=s*EV) for s in (0.022, 0.0055)}
short_cut = bulk(bulk_field, cutoff=2.64*EV)
mc, _ = monte_carlo(lambda x: bulk_field, 10000, 350, 1000, 1.0, False)
bulk_error = np.abs(by_order[7][:3]/mc-1)
assert np.all(bulk_error < [0.04, 0.04, 0.10]), bulk_error
assert abs(by_order[7][2]-by_order[5][2]) < abs(by_order[3][2]-by_order[1][2])
grid_change = np.abs(by_order[3]/by_step[0.0055]-1)
assert np.all(grid_change[:3] < [0.02, 0.02, 0.05]), grid_change
cut_change = np.abs(short_cut/by_order[3]-1)
assert cut_change[2] < 0.03, cut_change

x_coarse, voltage = equipotential_mesh(coarse)
x_fine, _ = equipotential_mesh(fine)
runs = {l: device(x_coarse, shell_model(coarse, 2.2*EV, l)) for l in (1, 3, 5, 7)}
fine_run = device(x_fine, shell_model(fine, 2.2*EV, 3))
spread = lambda current: np.ptp(current)/abs(current.mean())
current_error = spread(fine_run[1])
assert current_error < 1e-7
low_run = device(x_coarse, shell_model(coarse, 0.66*EV, 1))
leak_run = device(x_coarse, shell_model(coarse, 0.66*EV, 1, leak=True))
low_error, leak_error = spread(low_run[1]), spread(leak_run[1])
assert low_error < 1e-7 and leak_error > 100*low_error

bins = (np.arange(60)+0.5)*NM
profile = np.interp(bins, x_fine, fine_run[2][:, 1])
profile += np.interp(bins, x_coarse, runs[7][2][:, 1]-runs[3][2][:, 1])
_, mc_profile = monte_carlo(device_field, 10000, 1200, 1200, 2.0, True)
window = slice(15, 48)
profile_error = np.abs(profile[window]/mc_profile[window]-1)
assert profile_error.mean() < 0.05 and profile_error.max() < 0.12, (
    profile_error.mean(), profile_error.max())
up, down = np.interp([17*NM, 33*NM], bins, profile)
assert down > 1.2*up
local_field = device_field(33*NM)
local_bulk = bulk(local_field)
low_peak, right_peak = low_run[2][:, 1].max(), runs[1][2][:, 1].max()
assert abs(low_peak/right_peak-1) > 0.02

alpha = (1-MASS)**2/GAP
nonparabolic = bulk(bulk_field, alpha=alpha)
warm = bulk(bulk_field, kt=450*KB)
density = 1e17*(1e-7/NM)**3
mean = by_order[7][1]
p_mean = np.sqrt(2*MASS*mean)
broadening = scattering_rates(np.array([mean])).sum()
deformation = 7*EV
# SI elastic modulus is converted to atomic energy density.
modulus = 2.7e11*pc["Bohr radius"][0]**3/pc["Hartree energy"][0]
acoustic = 2*np.pi*deformation**2*KT/modulus*DOS_1EV
total_1ev = scattering_rates(np.array([EV])).sum()
degeneracy = density/(2*(MASS*KT/(2*np.pi))**1.5)
plasma = np.sqrt(4*np.pi*density/(MASS*EPS_INF))
space_field = 4*np.pi*density*SIGMA*np.sqrt(2*np.pi)/EPS_STATIC
phonon_modes = (2*p_mean)**3/(6*np.pi**2)
hot_phonons = (density*bulk_field*by_order[7][0]/POLAR
               * 1e-12*SECOND/phonon_modes)
tunnel = 4*np.sqrt(2*MASS)*GAP**1.5/(3*device_field(CENTRE))

print(f"Rough Ga2O3 inputs: mass {MASS:.2f} m_e, eps_inf {EPS_INF:.1f}, eps_static {EPS_STATIC:.1f}, gap {GAP/EV:.1f} eV")
print(f"Temperature: {KT/KB:.0f} K; phonons: {POLAR/EV:.3f}, {NONPOLAR/EV:.3f} eV")
print(f"Nonpolar coupling rate at 1 eV: {NONPOLAR_RATE*SECOND:.2e} 1/s")
print(f"Streaming projection error: {stream_error:.2e} (scaled)")
print(f"Polar angular-moment error: {q_error:.2e}")
print(f"Equilibrium relative error: {eq_error:.2e}")
print(f"Bulk field: {bulk_field/MVCM:.2f} MV/cm; step {fine/EV:.3f} eV; cutoff 3.30 eV")
for l, r in by_order.items():
    print(f"Bulk L={l}: velocity {r[0]*CMS:.4e} cm/s; mean {r[1]/EV:.4f} eV; fractions >0.99,>1.98 eV {r[2]:.4e}, {r[3]:.4e}")
print(f"Bulk Monte Carlo: velocity {mc[0]*CMS:.4e} cm/s; mean {mc[1]/EV:.4f} eV; fraction >0.99 eV {mc[2]:.4e}")
print(f"L=7 vs Monte Carlo, velocity/mean/tail: {100*bulk_error[0]:.2f}, {100*bulk_error[1]:.2f}, {100*bulk_error[2]:.2f} %")
for s, r in by_step.items():
    print(f"Bulk L=3, step {s:.4f} eV: mean {r[1]/EV:.4f} eV; fraction >0.99 eV {r[2]:.4e}")
print(f"Cutoff 2.64 eV, L=3: fractions >0.99,>1.98 eV {short_cut[2]:.4e}, {short_cut[3]:.4e}")
print(f"Cutoff-induced tail changes: {100*cut_change[2]:.3f}, {100*cut_change[3]:.3f} %")
print(f"Device: length {LENGTH/NM:.1f} nm; potential drop {voltage/EV:.3f} eV")
print(f"Device base/peak field: {BASE/MVCM:.2f}, {device_field(CENTRE)/MVCM:.2f} MV/cm")
print(f"Spike centre/width sigma: {CENTRE/NM:.1f}, {SIGMA/NM:.1f} nm")
print(f"Device cutoff {2.2:.2f} eV; fine-grid nodes {len(x_fine)}")
print(f"Device current relative spread: {current_error:.2e}")
print(f"Cutoff 0.66 eV: conserving/leaky current spread {low_error:.2e}, {leak_error:.2e}")
print(f"L=1 peak mean energy, cutoff 0.66/2.20 eV: {low_peak/EV:.4f}, {right_peak/EV:.4f} eV")
for l, result in runs.items():
    energy = np.interp(33*NM, x_coarse, result[2][:, 1])
    tail = np.interp(33*NM, x_coarse, result[2][:, 2])
    print(f"Device L={l} at 33 nm, step 0.022 eV: mean {energy/EV:.4f} eV; fraction >0.99 eV {tail:.4e}")
print(f"Combined profile at 17/33 nm: {up/EV:.4f}, {down/EV:.4f} eV")
print(f"Same local field {local_field/MVCM:.4f} MV/cm; bulk mean {local_bulk[1]/EV:.4f} eV")
print(f"Monte Carlo profile error, mean/max: {100*profile_error.mean():.2f}, {100*profile_error.max():.2f} %")
print(f"Highest mean energy: {profile.max()/EV:.4f} eV at {bins[np.argmax(profile)]/NM:.1f} nm")
print(f"Nonparabolicity {alpha*EV:.3f} 1/eV: velocity/mean/tail change {100*(nonparabolic[0]/by_order[3][0]-1):.2f}, {100*(nonparabolic[1]/by_order[3][1]-1):.2f}, {100*(nonparabolic[2]/by_order[3][2]-1):.2f} %")
print(f"At 450 K: velocity/mean/tail change {100*(warm[0]/by_order[3][0]-1):.2f}, {100*(warm[1]/by_order[3][1]-1):.2f}, {100*(warm[2]/by_order[3][2]-1):.2f} %")
print(f"Bulk fraction above rough upper-valley energy 2.42 eV: {by_order[7][4]:.3e}")
print(f"Acoustic/included scattering rate at 1 eV (rough 7 eV, 270 GPa): {acoustic/total_1ev:.4f}")
print(f"Collision broadening at bulk mean: {broadening/EV:.4f} eV; ratio to mean {broadening/mean:.3f}")
print(f"Reduced electron wavelength at bulk mean: {1/(p_mean*NM):.3f} nm; ratio to spike sigma {1/(p_mean*SIGMA):.3f}")
print(f"For assumed density 1e17 cm^-3: thermal degeneracy n/Nc {degeneracy:.4f}")
print(f"Plasma energy: {plasma/EV:.4f} eV; ratio to polar phonon {plasma/POLAR:.3f}")
print(f"Space-charge field scale across spike: {space_field/MVCM:.4f} MV/cm")
print(f"Added phonon occupation if spread evenly over wave numbers, for assumed 1 ps lifetime: {hot_phonons:.4f}; thermal value {1/np.expm1(POLAR/KT):.4f}")
print(f"Interband triangular-barrier tunnelling exponent at peak field: {tunnel:.1f}")
print("PASS")
```

Running it gives:

```
Rough Ga2O3 inputs: mass 0.28 m_e, eps_inf 3.6, eps_static 10.2, gap 4.8 eV
Temperature: 300 K; phonons: 0.044, 0.066 eV
Nonpolar coupling rate at 1 eV: 1.00e+14 1/s
Streaming projection error: 5.49e-10 (scaled)
Polar angular-moment error: 1.68e-15
Equilibrium relative error: 1.23e-15
Bulk field: 0.30 MV/cm; step 0.011 eV; cutoff 3.30 eV
Bulk L=1: velocity 1.6577e+07 cm/s; mean 0.1464 eV; fractions >0.99,>1.98 eV 6.9369e-03, 3.7436e-04
Bulk L=3: velocity 1.5824e+07 cm/s; mean 0.1673 eV; fractions >0.99,>1.98 eV 1.5055e-02, 1.1484e-03
Bulk L=5: velocity 1.5758e+07 cm/s; mean 0.1667 eV; fractions >0.99,>1.98 eV 1.4978e-02, 1.1469e-03
Bulk L=7: velocity 1.5754e+07 cm/s; mean 0.1666 eV; fractions >0.99,>1.98 eV 1.4975e-02, 1.1466e-03
Bulk Monte Carlo: velocity 1.5583e+07 cm/s; mean 0.1662 eV; fraction >0.99 eV 1.4756e-02
L=7 vs Monte Carlo, velocity/mean/tail: 1.10, 0.28, 1.49 %
Bulk L=3, step 0.0220 eV: mean 0.1694 eV; fraction >0.99 eV 1.5378e-02
Bulk L=3, step 0.0055 eV: mean 0.1667 eV; fraction >0.99 eV 1.4954e-02
Cutoff 2.64 eV, L=3: fractions >0.99,>1.98 eV 1.4838e-02, 9.2789e-04
Cutoff-induced tail changes: 1.447, 19.202 %
Device: length 60.0 nm; potential drop 1.502 eV
Device base/peak field: 0.10, 1.00 MV/cm
Spike centre/width sigma: 25.0, 4.0 nm
Device cutoff 2.20 eV; fine-grid nodes 137
Device current relative spread: 1.75e-13
Cutoff 0.66 eV: conserving/leaky current spread 1.63e-14, 1.76e-01
L=1 peak mean energy, cutoff 0.66/2.20 eV: 0.3853, 0.4215 eV
Device L=1 at 33 nm, step 0.022 eV: mean 0.3371 eV; fraction >0.99 eV 1.3454e-02
Device L=3 at 33 nm, step 0.022 eV: mean 0.3240 eV; fraction >0.99 eV 1.8267e-02
Device L=5 at 33 nm, step 0.022 eV: mean 0.3283 eV; fraction >0.99 eV 1.8522e-02
Device L=7 at 33 nm, step 0.022 eV: mean 0.3277 eV; fraction >0.99 eV 1.8442e-02
Combined profile at 17/33 nm: 0.0593, 0.3215 eV
Same local field 0.2218 MV/cm; bulk mean 0.0850 eV
Monte Carlo profile error, mean/max: 1.29, 2.82 %
Highest mean energy: 0.4102 eV at 29.5 nm
Nonparabolicity 0.108 1/eV: velocity/mean/tail change -5.73, -21.47, -85.57 %
At 450 K: velocity/mean/tail change -24.00, -12.20, -54.03 %
Bulk fraction above rough upper-valley energy 2.42 eV: 3.692e-04
Acoustic/included scattering rate at 1 eV (rough 7 eV, 270 GPa): 0.0136
Collision broadening at bulk mean: 0.1681 eV; ratio to mean 1.009
Reduced electron wavelength at bulk mean: 0.904 nm; ratio to spike sigma 0.226
For assumed density 1e17 cm^-3: thermal degeneracy n/Nc 0.0269
Plasma energy: 0.0117 eV; ratio to polar phonon 0.266
Space-charge field scale across spike: 0.0178 MV/cm
Added phonon occupation if spread evenly over wave numbers, for assumed 1 ps lifetime: 0.0587; thermal value 0.2230
Interband triangular-barrier tunnelling exponent at peak field: 380.1
PASS
```
